**Landau coefficients in polarization and in displacement**

For $E=aP+bP^3$ and $D=\varepsilon_0E+P$, the program tests that the cubic coefficient of $E(D)$ is $b/s^4$, with $s=1+\varepsilon_0a$. Here $E$ is the electric field, $P$ the polarization, $D$ the displacement, and $a$ and $b$ are the Landau coefficients. Taylor coefficients taken from a numerical inversion at complex $D$ are asserted to agree with the formulas for both signs of $a$, $b$ and $s$. Further assertions cover the energy minimum, convergence inside and divergence outside the predicted radius, the cube-root law at $s=0$, a background permittivity and a $P^5$ term. For a model film with $P_0=20\ \mu\mathrm{C/cm^2}$ and a uniform coercive field of 1 MV/cm, the output shows a cubic coefficient 4.7% above $b$. It also shows that the corrected cubic truncation is better than one with unchanged $b$ at small $D$, but worse above about 16 $\mu\mathrm{C/cm^2}$. With an assumed background permittivity of 10, the cubic coefficient is 1.63 times $b$.

## Program and output

```python
# Result under test: if E = a P + b P^3 and D = eps0 E + P, then near D = 0
#   E = (a/s) D + (b/s^4) D^3 - (3 eps0 b^2/s^7) D^5 + ...,  s = 1 + eps0 a.
# E: electric field, P: polarization, D: electric displacement (one axis).
# a, b: Landau coefficients of the field; c: optional coefficient of P^5.
# Example units: E in MV/cm, P and D in uC/cm2. General tests use atomic
# units, in which eps0 = 1/(4 pi).
from math import comb, pi, sqrt, log
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def polarization(D, a, b, eps, c=0.0):
    """Invert D = P + eps E(P) by Newton steps on the branch through zero."""
    P = D / (1 + eps * a)
    for _ in range(80):
        gap = P + eps * (a * P + b * P**3 + c * P**5) - D
        P = P - gap / (1 + eps * (a + 3 * b * P**2 + 5 * c * P**4))
    gap = P + eps * (a * P + b * P**3 + c * P**5) - D
    assert np.max(np.abs(gap)) <= 1e-11 * np.max(np.abs(D))
    return P


def field(D, a, b, eps, c=0.0):
    P = polarization(D, a, b, eps, c)
    return a * P + b * P**3 + c * P**5


def radius(a, b, eps):
    return sqrt(4 * abs(1 + eps * a)**3 / (27 * eps * abs(b)))


def taylor(a, b, eps, c=0.0, points=64):
    """Taylor coefficients of E(D) from a contour integral in complex D."""
    r = 0.4 * radius(a, b, eps)
    D = r * np.exp(2j * pi * np.arange(points) / points)
    coefficients = np.fft.fft(field(D, a, b, eps, c)) / points
    return (coefficients / r**np.arange(points)).real


def close(x, y, tol=1e-8):
    return abs(x - y) <= tol * max(abs(x), abs(y))


# Series coefficients for both signs of a, b and s
eps_au = 1 / (4 * pi)
for a, b in [(-3.0, 2.0), (5.0, -1.5), (0.7, 3.0), (-20.0, 4.0)]:
    s = 1 + eps_au * a
    t = taylor(a, b, eps_au)
    assert close(t[1], a / s)
    assert close(t[3], b / s**4)
    assert close(t[5], -3 * eps_au * b**2 / s**7)
    for k in (3, 4):
        p = (-1)**k * comb(3 * k, k) / (2 * k + 1)
        p *= (eps_au * b)**k / s**(3 * k + 1)
        assert close(t[2 * k + 1], -p / eps_au, 1e-6)
    assert not close(t[3], b, 0.01)

# A P^5 term leaves the cubic coefficient alone
a, b, c = -3.0, 2.0, 0.5
s = 1 + eps_au * a
t = taylor(a, b, eps_au, c)
assert close(t[3], b / s**4)
assert close(t[5], c / s**6 - 3 * eps_au * b**2 / s**7)

# Background permittivity: conversion in two stages equals one conversion
a, b, eps_b = -1.0, 2.0, 5.0
stage = taylor(a, b, eps_au * (eps_b - 1))
two_stage = taylor(stage[1], stage[3], eps_au)
one_stage = taylor(a, b, eps_au * eps_b)
assert close(two_stage[3], one_stage[3])
assert close(one_stage[3], b / (1 + eps_b * eps_au * a)**4)

# The series converges inside the predicted radius and diverges outside
a, b = -3.0, 2.0
s = 1 + eps_au * a


def series_field(D, terms=150):
    x = eps_au * b * D**2 / s**3
    total = sum((-1)**k * comb(3 * k, k) / (2 * k + 1) * x**k
                for k in range(terms))
    return (D - D / s * total) / eps_au


D_in, D_out = 0.9 * radius(a, b, eps_au), 1.1 * radius(a, b, eps_au)
assert abs(series_field(D_in) - field(D_in, a, b, eps_au)) < 1e-9
assert abs(series_field(D_out) - field(D_out, a, b, eps_au)) > 1e3

# At s = 0 the field follows the cube root of D: no Taylor series
a0 = -1 / eps_au


def critical_field(D):
    P = brentq(lambda q: q + eps_au * (a0 * q + b * q**3) - D, 0, 1,
               xtol=1e-14)
    return a0 * P + b * P**3


exponent = log(critical_field(1e-5) / critical_field(1e-6)) / log(10)
assert abs(exponent - 1 / 3) < 1e-3


# Energy at fixed D, to be minimized over P
def energy(P, D, a, b, eps):
    return a * P**2 / 2 + b * P**4 / 4 + (D - P)**2 / (2 * eps)


assert energy(0.1, 0, -3.0, 2.0, eps_au) > 0     # s > 0: P = 0 stable
assert energy(0.1, 0, -20.0, 4.0, eps_au) < 0    # s < 0: P = 0 unstable

# Worked example
P0, Ec = 20.0, 1.0
eps = const.epsilon_0 * 1e8 * 100     # uC/cm2 per MV/cm
a = -3 * sqrt(3) * Ec / (2 * P0)
b = -a / P0**2
s = 1 + eps * a
peak = minimize_scalar(lambda P: -(a * P + b * P**3), bounds=(-P0, 0),
                       method="bounded")
assert close(-peak.fun, Ec) and abs(a * P0 + b * P0**3) < 1e-12
a_D, b_D, c_D = a / s, b / s**4, -3 * eps * b**2 / s**7
t = taylor(a, b, eps)
assert close(t[1], a_D) and close(t[3], b_D) and close(t[5], c_D)

for D in (5.0, 20.0, 30.0):
    low = minimize_scalar(energy, args=(D, a, b, eps), bounds=(-60, 60),
                          method="bounded", options={"xatol": 1e-9})
    work = quad(lambda x: field(x, a, b, eps), 0, D)[0]
    assert abs(low.fun - work) < 1e-7


def cubic(D):
    return a_D * D + b_D * D**3


def cubic_old_b(D):
    return a_D * D + b * D**3


def replaced(D):
    return a * D + b * D**3


def quintic(D):
    return cubic(D) + c_D * D**5


def error(model, D):
    return abs(model(D) - field(D, a, b, eps))


zero_cubic = brentq(cubic, 15, 22)
zero_old_b = brentq(cubic_old_b, 15, 22)
zero_quintic = brentq(quintic, 15, 22)
assert close(zero_cubic, s**1.5 * P0)
assert abs(field(P0, a, b, eps)) < 1e-10
assert abs(zero_quintic - P0) < abs(zero_cubic - P0)
crossover = brentq(lambda D: error(cubic, D) - error(cubic_old_b, D), 10, 19)
assert close(crossover, sqrt(2 / 3) * P0, 0.03)   # leading-order estimate
assert error(cubic, 5) < min(error(cubic_old_b, 5), error(replaced, 5))
assert error(cubic, P0) > error(cubic_old_b, P0)

# First-order correction in eps0: the remainder must shrink as eps0^2
remainders = []
for scale in (0.1, 0.05):
    e, D = scale * eps, 10.0
    f, slope = replaced(D), a + 3 * b * D**2
    remainders.append(field(D, a, b, e) - (f - e * f * slope))
assert abs(remainders[0] / remainders[1] - 4) < 0.05

# Atomic units
E_au = const.physical_constants["atomic unit of electric field"][0] / 1e8
bohr = const.physical_constants["Bohr radius"][0]
P_au = const.e / bohr**2 * 100
assert close(1 + eps_au * a * P_au / E_au, s)
to_au = P_au**3 / E_au

print(f"Input P0: {P0:.1f} uC/cm2")
print(f"Input homogeneous coercive field: {Ec:.1f} MV/cm")
print(f"eps0: {eps:.6f} (uC/cm2)/(MV/cm)")
print(f"a: {a:.6f} (MV/cm)/(uC/cm2)")
print(f"b: {b:.6e} (MV/cm)/(uC/cm2)^3")
print(f"eps0 a: {eps * a:.6f} (no unit)")
print(f"s = 1 + eps0 a: {s:.6f} (no unit)")
print(f"Linear coefficient in D: {a_D:.6f} (MV/cm)/(uC/cm2)")
print(f"Cubic coefficient in D: {b_D:.6e} (MV/cm)/(uC/cm2)^3")
print(f"Cubic coefficient, contour: {t[3]:.6e} (MV/cm)/(uC/cm2)^3")
print(f"Fifth coefficient in D: {c_D:.6e} (MV/cm)/(uC/cm2)^5")
print(f"Ratio of cubic coefficients 1/s^4: {b_D / b:.5f} (no unit)")
print(f"b in atomic units: {b * to_au:.1f} a.u.")
print(f"Cubic coefficient in D, atomic units: {b_D * to_au:.1f} a.u.")
print(f"Radius of convergence: {radius(a, b, eps):.2f} uC/cm2")
for D in (5.0, 10.0, 20.0):
    exact = field(D, a, b, eps)
    if abs(exact) < 1e-10:
        exact = 0.0
    print(f"D = {D:.0f} uC/cm2, fields in MV/cm:")
    print(f"  full inversion: {exact:.6f}")
    print(f"  cubic series in D: {cubic(D):.6f}")
    print(f"  same, with b left unchanged: {cubic_old_b(D):.6f}")
    print(f"  P replaced by D in a P + b P^3: {replaced(D) + 0.0:.6f}")
    print(f"  series through D^5: {quintic(D):.6f}")
print(f"Zero of cubic series: {zero_cubic:.4f} uC/cm2")
print(f"Zero with b unchanged: {zero_old_b:.4f} uC/cm2")
print(f"Zero of series through D^5: {zero_quintic:.4f} uC/cm2")
print(f"Unchanged b is closer above D = {crossover:.2f} uC/cm2")
size5 = abs(c_D) * P0**2 / b
print(f"D^5 term at P0 relative to b P0^3: {100 * size5:.2f} %")

# Sizes of neglected effects, from rough or assumed inputs
eps_b = 10.0
ratio_b = taylor(a, b, eps * eps_b)[3] / b
assert close(ratio_b, (1 + eps_b * eps * a)**-4)
print(f"Assumed background permittivity: {eps_b:.0f} (no unit)")
print(f"  cubic ratio with background: {ratio_b:.4f} (no unit)")
Ec_high = 3.0
ratio_high = taylor(a * Ec_high / Ec, b * Ec_high / Ec, eps)[3]
ratio_high /= b * Ec_high / Ec
print(f"Cubic ratio if intrinsic field is {Ec_high:.0f} MV/cm: "
      f"{ratio_high:.4f}")
T_zero, T_room, T_hot = 700.0, 300.0, 358.0
a_hot = a * (T_zero - T_hot) / (T_zero - T_room)
print(f"Assumed temperature where a = 0: {T_zero:.0f} K")
print(f"  cubic ratio at {T_room:.0f} K: {b_D / b:.4f} (no unit)")
print(f"  cubic ratio at {T_hot:.0f} K: {taylor(a_hot, b, eps)[3] / b:.4f}")
share = 0.10
c6 = share * b / P0**2
shift5 = taylor(a, b, eps, c6)[5] - t[5]
assert close(shift5, c6 / s**6, 1e-6)
print(f"Assumed P^5 term at P0: {100 * share:.0f} % of b P0^3")
print(f"  its D^5 share at P0: {100 * shift5 * P0**2 / b:.2f} % of b P0^3")
E_break = 4.0
P_break = brentq(lambda P: a * P + b * P**3 - E_break, P0, 100)
print(f"Rough breakdown field: {E_break:.0f} MV/cm")
print(f"  D at breakdown: {P_break + eps * E_break:.2f} uC/cm2")
film, layer, eps_layer = 10.0, 0.5, 20.0
extra = layer / film / (eps * eps_layer)
print(f"Film {film:.0f} nm, interlayer {layer} nm, "
      f"permittivity {eps_layer:.0f}")
print(f"  added linear term / |a/s|: {100 * extra / abs(a_D):.1f} %")
print(f"  unscreened interlayer field at D = P0: "
      f"{P0 / (eps * eps_layer):.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
Input P0: 20.0 uC/cm2
Input homogeneous coercive field: 1.0 MV/cm
eps0: 0.088542 (uC/cm2)/(MV/cm)
a: -0.129904 (MV/cm)/(uC/cm2)
b: 3.247595e-04 (MV/cm)/(uC/cm2)^3
eps0 a: -0.011502 (no unit)
s = 1 + eps0 a: 0.988498 (no unit)
Linear coefficient in D: -0.131415 (MV/cm)/(uC/cm2)
Cubic coefficient in D: 3.401407e-04 (MV/cm)/(uC/cm2)^3
Cubic coefficient, contour: 3.401407e-04 (MV/cm)/(uC/cm2)^3
Fifth coefficient in D: -3.037827e-08 (MV/cm)/(uC/cm2)^5
Ratio of cubic coefficients 1/s^4: 1.04736 (no unit)
b in atomic units: 11828.7 a.u.
Cubic coefficient in D, atomic units: 12388.9 a.u.
Radius of convergence: 70.54 uC/cm2
D = 5 uC/cm2, fields in MV/cm:
  full inversion: -0.614654
  cubic series in D: -0.614559
  same, with b left unchanged: -0.616482
  P replaced by D in a P + b P^3: -0.608924
  series through D^5: -0.614654
D = 10 uC/cm2, fields in MV/cm:
  full inversion: -0.977015
  cubic series in D: -0.974013
  same, with b left unchanged: -0.989394
  P replaced by D in a P + b P^3: -0.974279
  series through D^5: -0.977051
D = 20 uC/cm2, fields in MV/cm:
  full inversion: 0.000000
  cubic series in D: 0.092819
  same, with b left unchanged: -0.030231
  P replaced by D in a P + b P^3: 0.000000
  series through D^5: -0.004392
Zero of cubic series: 19.6559 uC/cm2
Zero with b unchanged: 20.1160 uC/cm2
Zero of series through D^5: 20.0174 uC/cm2
Unchanged b is closer above D = 16.16 uC/cm2
D^5 term at P0 relative to b P0^3: 3.74 %
Assumed background permittivity: 10 (no unit)
  cubic ratio with background: 1.6303 (no unit)
Cubic ratio if intrinsic field is 3 MV/cm: 1.1508
Assumed temperature where a = 0: 700 K
  cubic ratio at 300 K: 1.0474 (no unit)
  cubic ratio at 358 K: 1.0403
Assumed P^5 term at P0: 10 % of b P0^3
  its D^5 share at P0: 10.72 % of b P0^3
Rough breakdown field: 4 MV/cm
  D at breakdown: 29.13 uC/cm2
Film 10 nm, interlayer 0.5 nm, permittivity 20
  added linear term / |a/s|: 21.5 %
  unscreened interlayer field at D = P0: 11.29 MV/cm
ALL CHECKS PASSED
```
